# Effective cubic nonlinearity of a weakly nonlinear dielectric composite: a program that tests the result

```python
"""
Result under test: in a composite with local law D = eps E + chi |E|^2 E + ...,
the mean displacement is eps_e E0 + chi_e E0^3 + ..., chi_e = <chi |e|^4>,
where e is the field of the LINEAR problem per unit applied field E0.

Cell: cylinder of radius 1 and half-height 1 with a central sphere; plates at
z = 0 (mid-plane, by symmetry) and z = 1, insulated side wall.
Local law:  D = E [eps - drop (1 - 1/sqrt(1+|E|^2))],  E in units of E_s, D in
units of eps0 E_s.  Its cubic coefficient is -drop/2, its quintic 3 drop/8.
psi is minus the electric potential, so E = grad psi.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.constants import epsilon_0


class Cell:
    """Bilinear axisymmetric finite elements fitted to the sphere surface."""

    def __init__(self, radius, n):
        n_ang, n_in, n_out = 2 * n, n, 2 * n
        t = np.linspace(0, np.pi / 2, n_ang + 1)
        wall = 1 / np.maximum(np.sin(t), np.cos(t))
        s = (np.arange(1, n_out + 1) / n_out)[:, None]
        inner = np.outer(radius * np.arange(n_in + 1) / n_in, np.ones_like(t))
        r = np.vstack([inner, radius ** (1 - s) * wall ** s])
        rho, z = r * np.sin(t), r * np.cos(t)
        ids = np.zeros(r.shape, dtype=int)
        ids[1:] = 1 + np.arange(ids[1:].size).reshape(ids[1:].shape)
        self.size = ids.max() + 1

        def corners(v):
            return np.stack([v[:-1, :-1], v[1:, :-1], v[1:, 1:], v[:-1, 1:]],
                            axis=-1).reshape(-1, 4)

        nodes, rc, zc = corners(ids), corners(rho), corners(z)
        inside = np.repeat(np.arange(n_in + n_out) < n_in, n_ang)
        cx, cy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
        grad_r, grad_z, weight, cols = [], [], [], []
        for x in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            for y in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
                shape = (1 + cx * x) * (1 + cy * y) / 4
                dx, dy = cx * (1 + cy * y) / 4, cy * (1 + cx * x) / 4
                rx, ry, zx, zy = rc @ dx, rc @ dy, zc @ dx, zc @ dy
                det = rx * zy - ry * zx
                grad_r.append((np.outer(zy, dx) - np.outer(zx, dy)) / det[:, None])
                grad_z.append((np.outer(rx, dy) - np.outer(ry, dx)) / det[:, None])
                weight.append(2 * (rc @ shape) * np.abs(det))
                cols.append(nodes)
        self.w = np.concatenate(weight)
        self.inside = np.tile(inside, 4)
        cols = np.vstack(cols).ravel()
        rows = np.repeat(np.arange(self.w.size), 4)
        dims = (self.w.size, self.size)
        self.gr = sp.csr_matrix((np.vstack(grad_r).ravel(), (rows, cols)), dims)
        self.gz = sp.csr_matrix((np.vstack(grad_z).ravel(), (rows, cols)), dims)
        self.height = np.zeros(self.size)
        self.height[ids.ravel()] = z.ravel()
        self.top = ids[-1, :n + 1]
        bottom = np.unique(ids[:, -1])
        self.height[bottom] = 0.0
        self.height[self.top] = 1.0
        self.free = np.setdiff1d(np.arange(self.size),
                                 np.concatenate([self.top, bottom]))
        assert abs(self.w.sum() - 1) < 1e-10

    def mean(self, values):
        return float(np.sum(self.w * values))

    def phases(self, host, sphere):
        return np.where(self.inside, float(sphere), float(host))

    def divergence(self, dr, dz):
        return self.gr.T @ (self.w * dr) + self.gz.T @ (self.w * dz)

    def stiffness(self, hrr, hrz, hzz):
        a = sp.diags(self.w * hrr) @ self.gr + sp.diags(self.w * hrz) @ self.gz
        b = sp.diags(self.w * hrz) @ self.gr + sp.diags(self.w * hzz) @ self.gz
        full = (self.gr.T @ a + self.gz.T @ b).tocsr()
        return full[self.free][:, self.free].tocsc()

    def solve(self, e0, eps, drop):
        """Newton solution; returns field components and electrode charge/area."""
        psi = e0 * self.height
        for _ in range(40):
            er, ez = self.gr @ psi, self.gz @ psi
            root = np.sqrt(1 + er**2 + ez**2)
            g = eps - drop * (1 - 1 / root)
            dg = -drop / root**3
            flux = self.divergence(g * er, g * ez)
            h = self.stiffness(g + dg * er**2, dg * er * ez, g + dg * ez**2)
            step = spsolve(h, -flux[self.free])
            psi[self.free] += step
            if np.max(np.abs(step)) < 1e-10 * e0:
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
        er, ez = self.gr @ psi, self.gz @ psi
        g = eps - drop * (1 - 1 / np.sqrt(1 + er**2 + ez**2))
        return er, ez, float(self.divergence(g * er, g * ez)[self.top].sum())


def coefficients_from_charge(cell, eps, drop, eps_eff):
    """Cubic and quintic coefficients read off the nonlinear electrode charge."""
    fields = np.array([0.02, 0.04, 0.06])
    c = [(cell.solve(f, eps, drop)[2] / f - eps_eff) / f**2 for f in fields]
    return np.linalg.solve(np.vander(fields**2, 3, increasing=True), c)[:2]


def coefficients_from_linear_field(cell, eps, drop):
    er, ez, eps_eff = cell.solve(1.0, eps, 0 * eps)
    q, chi = er**2 + ez**2, -drop / 2
    cubic = cell.mean(chi * q**2)
    load = cell.divergence(chi * q * er, chi * q * ez)
    shift = np.zeros(cell.size)
    shift[cell.free] = spsolve(cell.stiffness(eps, 0 * eps, eps), -load[cell.free])
    d2 = (cell.gr @ shift)**2 + (cell.gz @ shift)**2
    local5, redistribution = cell.mean(3 * drop / 8 * q**3), -3 * cell.mean(eps * d2)
    return eps_eff, cubic, local5, redistribution


# Rough typical parameters of a tunable titanate ceramic with magnesia spheres
EPS_H, EPS_BACK, EPS_I, E_SAT, FRACTION = 1500.0, 100.0, 10.0, 6.0, 0.20
DROP = EPS_H - EPS_BACK
radius = (1.5 * FRACTION) ** (1 / 3)

# --- cubic and quintic coefficients: nonlinear charge against linear field
coarse = Cell(radius, 16)
worst3 = worst5 = 0.0
for eps_pair, drop_pair in (((EPS_H, EPS_I), (DROP, 0.0)), ((5.0, 2.0), (1.0, -4.0))):
    eps, drop = coarse.phases(*eps_pair), coarse.phases(*drop_pair)
    eps_eff, cubic, local5, redis = coefficients_from_linear_field(coarse, eps, drop)
    fit3, fit5 = coefficients_from_charge(coarse, eps, drop, eps_eff)
    scale5 = abs(local5) + abs(redis)
    worst3 = max(worst3, abs(fit3 / cubic - 1))
    worst5 = max(worst5, abs(fit5 - local5 - redis) / scale5)
    assert abs(fit3 / cubic - 1) < 1e-4
    assert abs(fit5 - local5 - redis) < 5e-3 * scale5
    assert abs(redis) > 2e-2 * scale5  # the redistribution part is really tested

# --- exact identity, estimate of the field change, and remainder bound
eps, drop = coarse.phases(EPS_H, EPS_I), coarse.phases(DROP, 0.0)
lr, lz, eps_coarse = coarse.solve(1.0, eps, 0 * eps)
chi_coarse = coarse.mean(-drop / 2 * (lr**2 + lz**2)**2)
strong = 0.5
nr, nz, charge = coarse.solve(strong, eps, drop)
lr, lz = strong * lr, strong * lz
ql = lr**2 + lz**2
extra = -drop * (1 - 1 / np.sqrt(1 + nr**2 + nz**2))
work = coarse.mean(extra * (nr * lr + nz * lz))
excess = (charge - eps_coarse * strong) * strong
identity_error = abs(work / excess - 1)
assert identity_error < 1e-7
kappa, c_law, l_law = EPS_BACK / EPS_H, 1.5 * DROP / EPS_H, DROP / EPS_H
s6 = coarse.mean(eps * ql**3)
change = coarse.mean(eps * ((nr - lr)**2 + (nz - lz)**2))
n_lin2 = coarse.mean((drop * (1 - 1 / np.sqrt(1 + ql)))**2 * ql / eps)
assert kappa**2 * change <= n_lin2 <= c_law**2 / 9 * s6
bound = (2 * c_law**2 / (3 * kappa) * s6
         + np.sqrt(2 * c_law * l_law * ql.max()) * c_law**2 / (9 * kappa**2) * s6
         + coarse.mean(3 * drop / 8 * ql**3))
remainder = abs(excess - chi_coarse * strong**4)
assert remainder <= bound

# --- dilute spheres: quadrature around one sphere, and a small sphere in the cell
beta = (EPS_I - EPS_H) / (EPS_I + 2 * EPS_H)
slope_formula = -1 + 4*beta + 36*beta**2/5 + 8*beta**3/5 + 8*beta**4/5
x, wx = np.polynomial.legendre.leggauss(12)
cos_t, s = x[:, None], (x[None, :] + 1) / 2       # s = (sphere radius / r)^3
e_r = cos_t * (1 + 2 * beta * s)
e_t2 = (1 - cos_t**2) * (1 - beta * s)**2
e_z = 1 + beta * s * (3 * cos_t**2 - 1)
integrand = ((e_r**2 + e_t2)**2 - 1 - 4 * (e_z - 1)) / s**2
outside = np.sum(wx[:, None] * wx[None, :] * integrand) / 4
slope_quadrature = outside - 1 + 4 * beta
assert abs(slope_quadrature - slope_formula) < 1e-8
small = Cell(0.15, 24)
f_small = small.mean(small.inside)
sr, sz, eps_small = small.solve(1.0, small.phases(EPS_H, EPS_I), small.phases(0, 0))
slope_cell = (small.mean(~small.inside * (sr**2 + sz**2)**2) - 1) / f_small
slope_eps_cell = (eps_small / EPS_H - 1) / f_small
assert abs(slope_cell - slope_formula) < 0.04
assert abs(slope_eps_cell - 3 * beta) < 0.04

# --- worked example on the fine mesh
fine = Cell(radius, 32)
eps, drop = fine.phases(EPS_H, EPS_I), fine.phases(DROP, 0.0)
eps_eff, cubic, local5, redis = coefficients_from_linear_field(fine, eps, drop)
er, ez, _ = fine.solve(1.0, eps, 0 * eps)
q = er**2 + ez**2
m2, m4 = fine.mean(~fine.inside * q), fine.mean(~fine.inside * q**2)
host_part = fine.mean(~fine.inside)
decoupled = m2**2 / host_part
assert decoupled < m4 and m4 / decoupled - 1 > 1e-3
shift_eps, shift_chi = eps_eff / eps_coarse - 1, cubic / chi_coarse - 1
assert abs(shift_eps) < 3e-3 and abs(shift_chi) < 3e-3
chi_h, chi_e = -DROP / 2 / E_SAT**2, cubic / E_SAT**2      # um^2/V^2, over eps0
si = epsilon_0 * 1e-12                                      # to F m/V^2

print("INPUT (rough typical values)")
print(f"host permittivity, low field      {EPS_H:.0f}")
print(f"host background permittivity      {EPS_BACK:.0f}")
print(f"sphere permittivity               {EPS_I:.0f}")
print(f"saturation field                  {E_SAT:.1f} V/um")
print(f"sphere volume fraction            {FRACTION:.2f}")
print(f"sphere radius / cell radius       {radius:.4f}")
print("TESTS")
print(f"cubic: worst relative error       {worst3:.1e}")
print(f"quintic: worst relative error     {worst5:.1e}")
print(f"exact identity, relative error    {identity_error:.1e}")
print(f"field of bound test               {strong * E_SAT:.1f} V/um")
print(f"remainder / rigorous bound        {remainder / bound:.1e}")
print(f"beta of sphere                    {beta:.4f}")
print(f"dilute slope of chi, formula      {slope_formula:.4f}")
print(f"dilute slope of chi, cell         {slope_cell:.4f}")
print(f"dilute slope of eps, formula      {3 * beta:.4f}")
print(f"dilute slope of eps, cell         {slope_eps_cell:.4f}")
print(f"volume fraction of small sphere   {f_small:.5f}")
print("EFFECTIVE COEFFICIENTS")
print(f"eps_e                             {eps_eff:.1f}")
print(f"eps_e / eps_host                  {eps_eff / EPS_H:.4f}")
print(f"host part of <e^2>                {m2:.4f}")
print(f"host part of <e^4>                {m4:.4f}")
print(f"decoupled estimate of <e^4>       {decoupled:.4f}")
print(f"chi_host/eps0                     {chi_h:.3f} um^2/V^2")
print(f"chi_e/eps0                        {chi_e:.3f} um^2/V^2")
print(f"chi_e                             {chi_e * si:.3e} F m/V^2")
print(f"(chi_e/eps_e)/(chi_h/eps_h)       {chi_e / eps_eff / (chi_h / EPS_H):.4f}")
print(f"mesh shift of eps_e               {100 * shift_eps:.3f} %")
print(f"mesh shift of chi_e               {100 * shift_chi:.3f} %")
print("LOSS OF D/(eps0 E0): cubic formula, full solution")
for volts in (0.5, 1.0, 2.0):
    e0 = volts / E_SAT
    fr, fz, charge = fine.solve(e0, eps, drop)
    print(f"at {volts:.1f} V/um   {-chi_e * volts**2:8.3f}  {eps_eff - charge / e0:8.3f}")
peak_host = E_SAT * np.sqrt((fr**2 + fz**2)[~fine.inside].max())
peak_sphere = E_SAT * np.sqrt((fr**2 + fz**2)[fine.inside].max())
h = 0.01
tangent = (fine.solve(e0 + h, eps, drop)[2] - fine.solve(e0 - h, eps, drop)[2]) / (2*h)
host_tangent = EPS_BACK + DROP * (1 + e0**2)**-1.5
print("TUNABILITY (loss of dD/dE) at 2 V/um")
print(f"host alone, full law              {100 * (1 - host_tangent / EPS_H):.2f} %")
print(f"composite, full solution          {100 * (1 - tangent / eps_eff):.2f} %")
print(f"composite, cubic formula          {-300 * chi_e * volts**2 / eps_eff:.2f} %")
print("NEGLECTED EFFECTS at 2 V/um")
print(f"quintic/cubic term                {(local5 + redis) * e0**2 / cubic:.4f}")
print(f"  of it local law                 {local5 * e0**2 / cubic:.4f}")
print(f"  of it field redistribution      {redis * e0**2 / cubic:.4f}")
print(f"peak field in host                {peak_host:.2f} V/um")
print(f"peak field in sphere              {peak_sphere:.2f} V/um")
BREAKDOWN, CURIE, WARMING = 10.0, 1.0e5, 10.0     # V/um, K, K (rough)
STIFF, STRICTION, SIGMA = 2.0e11, 0.1, 1.0e-10    # Pa, m^4/C^2, S/m (rough)
print(f"peak / rough breakdown ({BREAKDOWN:.0f} V/um)  {peak_host / BREAKDOWN:.2f}")
ratio_t = 1 / (1 + WARMING * EPS_H / CURIE)
print(f"Curie constant (rough)            {CURIE:.0e} K")
print(f"host eps change, {WARMING:.0f} K warmer      {100 * (ratio_t - 1):.1f} %")
print(f"host chi change (as eps^4)        {100 * (ratio_t**4 - 1):.1f} %")
b_host = -chi_h * si / (epsilon_0 * EPS_H)**4
print(f"rough stiffness, electrostriction {STIFF:.0e} Pa, {STRICTION:.1f} m^4/C^2")
print(f"full clamping: change of |chi|    {200 * STIFF * STRICTION**2 / b_host:.0f} %")
print(f"rough conductivity                {SIGMA:.0e} S/m")
print(f"charge relaxation time of host    {epsilon_0 * EPS_H / SIGMA:.0f} s")
print("OK")
```

It prints:

```
INPUT (rough typical values)
host permittivity, low field      1500
host background permittivity      100
sphere permittivity               10
saturation field                  6.0 V/um
sphere volume fraction            0.20
sphere radius / cell radius       0.6694
TESTS
cubic: worst relative error       3.1e-08
quintic: worst relative error     4.4e-05
exact identity, relative error    6.2e-15
field of bound test               3.0 V/um
remainder / rigorous bound        2.8e-03
beta of sphere                    -0.4950
dilute slope of chi, formula      -1.3138
dilute slope of chi, cell         -1.3063
dilute slope of eps, formula      -1.4850
dilute slope of eps, cell         -1.4834
volume fraction of small sphere   0.00225
EFFECTIVE COEFFICIENTS
eps_e                             1081.9
eps_e / eps_host                  0.7212
host part of <e^2>                0.7186
host part of <e^4>                0.7919
decoupled estimate of <e^4>       0.6455
chi_host/eps0                     -19.444 um^2/V^2
chi_e/eps0                        -15.397 um^2/V^2
chi_e                             -1.363e-22 F m/V^2
(chi_e/eps_e)/(chi_h/eps_h)       1.0979
mesh shift of eps_e               -0.024 %
mesh shift of chi_e               -0.003 %
LOSS OF D/(eps0 E0): cubic formula, full solution
at 0.5 V/um      3.849     3.830
at 1.0 V/um     15.397    15.089
at 2.0 V/um     61.589    56.955
TUNABILITY (loss of dD/dE) at 2 V/um
host alone, full law              13.64 %
composite, full solution          15.01 %
composite, cubic formula          17.08 %
NEGLECTED EFFECTS at 2 V/um
quintic/cubic term                -0.0819
  of it local law                 -0.1062
  of it field redistribution      0.0243
peak field in host                3.08 V/um
peak field in sphere              3.08 V/um
peak / rough breakdown (10 V/um)  0.31
Curie constant (rough)            1e+05 K
host eps change, 10 K warmer      -13.0 %
host chi change (as eps^4)        -42.8 %
rough stiffness, electrostriction 2e+11 Pa, 0.1 m^4/C^2
full clamping: change of |chi|    72 %
rough conductivity                1e-10 S/m
charge relaxation time of host    133 s
OK
```
